# Silicon Oxidation-State Populations in the Random-Bonding Model

## Problem

A partly oxidized silicon network is described by the following model. Every silicon atom has four links, each leading to a different neighbouring silicon atom, and two silicon atoms share at most one link. A link is either a direct Si–Si bond or is bridged by one oxygen atom, Si–O–Si. There are no dangling bonds, no O–O bonds and no other elements. Each link is bridged with the same probability \(x\), independently of all the others.

The formal oxidation state of a silicon atom is the number \(n\) of its bonds to oxygen; a bond to silicon contributes zero. The five possible states are written Si\(^0\), Si\(^{1+}\), Si\(^{2+}\), Si\(^{3+}\) and Si\(^{4+}\). The three intermediate ones are called suboxide states; Si\(^0\) and Si\(^{4+}\) are the end members, found in pure silicon and in fully oxidized silicon.

(a) Find the expected fraction \(P_n(x)\) of silicon atoms in state \(n\), and show that the five fractions add up to one.

(b) Calculate all five populations at \(x=1/2\), and the share of each suboxide state among the suboxides.

(c) Find the O/Si ratio and the mean and variance of the oxidation state, in general and at \(x=1/2\).

(d) Neighbouring silicon atoms share a link, so their oxidation states are not independent. Find their correlation coefficient. Does the correlation alter the answer to (a)?

(e) At which \(x\) is each population largest? At which \(x\) is the total suboxide population largest?

(f) Suppose that the number of oxygen atoms in a finite sample is fixed, and that they are placed at random on the links. How do the populations change?

(g) Near an interface \(x\) varies with depth. Find the depth-averaged populations for two profiles whose average is \(x=1/2\): an abrupt division into equal amounts of pure and fully oxidized silicon, and a gradual profile in which all values of \(x\) from 0 to 1 are equally represented among the silicon atoms. May one insert the average \(x\) into \(P_n\)?

## Solution

### (a) The binomial law

Number the four links of one silicon atom, and consider one specified arrangement in which \(n\) particular links are bridged and the other \(4-n\) are direct. The links are independent, so their probabilities multiply:

\[
\underbrace{x\cdots x}_{n}\;\underbrace{(1-x)\cdots(1-x)}_{4-n}=x^n(1-x)^{4-n}.
\]

The oxidation state does not depend on which \(n\) links are bridged. They can be chosen in \(\binom4n\) ways. These arrangements exclude one another, so their equal probabilities add:

\[
P_n(x)=\binom4n x^n(1-x)^{4-n},\qquad n=0,1,2,3,4 .
\]

The sum over \(n\) is the binomial expansion of a fourth power:

\[
\sum_{n=0}^{4}\binom4n x^n(1-x)^{4-n}=\bigl[x+(1-x)\bigr]^4=1 .
\]

At \(x=0\) only \(P_0\) survives, and at \(x=1\) only \(P_4\), as they must for pure and fully oxidized silicon.

Exchanging the roles of bridged and direct links gives \(P_n(x)=P_{4-n}(1-x)\). At \(x=1/2\) this makes the populations symmetric, so a mistaken exchange of \(x\) and \(1-x\) would go unseen there. An asymmetric case is a better check. For \(x=0.3\),

\[
\begin{aligned}
P_0&=0.7^4=0.2401, & P_1&=4(0.3)(0.7)^3=0.4116,\\
P_2&=6(0.3)^2(0.7)^2=0.2646, & P_3&=4(0.3)^3(0.7)=0.0756,\\
P_4&=0.3^4=0.0081 .
\end{aligned}
\]

These values agree with a direct count in a periodic diamond cell of 8 silicon atoms and 16 links. The count runs through all \(2^{16}=65536\) patterns of bridged and direct links, gives a pattern with \(k\) bridges the weight \(x^k(1-x)^{16-k}\), and counts the oxygen neighbours of every atom.

### (b) The five populations at \(x=1/2\)

Here \(x\) and \(1-x\) are equal, so every arrangement of the four links has the same probability,

\[
\left(\tfrac12\right)^n\left(\tfrac12\right)^{4-n}=\left(\tfrac12\right)^4=\tfrac1{16}.
\]

The populations are therefore the numbers of arrangements, 1, 4, 6, 4 and 1, divided by 16:

| State | Population | Percentage |
|---|---|---|
| Si\(^0\) | 1/16 | 6.25 % |
| Si\(^{1+}\) | 4/16 | 25.00 % |
| Si\(^{2+}\) | 6/16 | 37.50 % |
| Si\(^{3+}\) | 4/16 | 25.00 % |
| Si\(^{4+}\) | 1/16 | 6.25 % |

The most common state is Si\(^{2+}\), because two bridges can be placed on four links in more ways than any other number. No energetic preference for Si\(^{2+}\) has been assumed.

The suboxide states together hold

\[
\frac{4+6+4}{16}=\frac{14}{16}=0.875
\]

of the silicon atoms. If only the suboxides are counted, the populations must be divided by this total. The shares of Si\(^{1+}\), Si\(^{2+}\) and Si\(^{3+}\) are then \(4/14=0.286\), \(6/14=0.429\) and \(4/14=0.286\). These shares and the populations in the table have different denominators and should not be compared directly.

### (c) Composition, mean and variance

A sample of \(N\) silicon atoms has \(4N\) link ends. Each link has two ends, so there are \(4N/2=2N\) links (surface effects are neglected). A fraction \(x\) of them carries one oxygen atom each, on average, and therefore

\[
\frac{\text{O}}{\text{Si}}=\frac{2N\,x}{N}=2x .
\]

The bonding probability \(x\) is thus not the O/Si ratio. At \(x=1/2\) the ratio is 1, and the average composition is SiO. At \(x=1\) it is 2, the composition SiO\(_2\).

For the moments, let \(s_i=1\) if link \(i\) of an atom is bridged and \(s_i=0\) if it is direct. Then \(n=s_1+s_2+s_3+s_4\). Since \(s_i\) takes the value 1 with probability \(x\), \(\langle s_i\rangle=x\), and

\[
\langle n\rangle=4x .
\]

This is twice the O/Si ratio, as it should be when each oxygen atom is bonded to two silicon atoms.

Because \(s_i\) is 0 or 1, \(s_i^2=s_i\), so the variance of one link is

\[
\langle s_i^2\rangle-\langle s_i\rangle^2=x-x^2=x(1-x).
\]

Independent variables have no covariance, so the variances of the four links add:

\[
\operatorname{Var}(n)=4x(1-x).
\]

At \(x=1/2\) the mean oxidation state is 2 and the variance is 1. The table gives the same variance directly:

\[
\frac{1\cdot(-2)^2+4\cdot(-1)^2+6\cdot0^2+4\cdot1^2+1\cdot2^2}{16}=\frac{16}{16}=1 .
\]

### (d) Correlated neighbours

Let atoms \(a\) and \(b\) be joined by a link with variable \(s\). Write \(n_a=s+u\) and \(n_b=s+v\), where \(u\) and \(v\) are the sums over the three remaining links of each atom. Those six links are all different from one another and from the shared one, so \(s\), \(u\) and \(v\) are independent. Of the four covariances in the expansion, only that of \(s\) with itself remains:

\[
\operatorname{Cov}(n_a,n_b)=\operatorname{Var}(s)=x(1-x).
\]

Division by the variance of a single atom's state gives the correlation coefficient for \(0<x<1\):

\[
\frac{x(1-x)}{4x(1-x)}=\frac14 .
\]

It is positive because an oxygen atom on the shared link raises both oxidation states.

The expected populations are not altered. Let \(I_a=1\) if atom \(a\) is in state \(n\), and \(I_a=0\) otherwise. The observed fraction is \(F_n=N^{-1}\sum_a I_a\). The expectation of a sum is the sum of the expectations, whether or not the terms are independent:

\[
\langle F_n\rangle=\frac1N\sum_a\langle I_a\rangle=\frac1N\,N P_n=P_n .
\]

The correlation can affect how far one sample strays from this value, but the deviation still vanishes for a large sample. Atoms that share no link are independent, so each atom has a nonzero covariance with at most itself and its four neighbours. The variance of a quantity that is 0 or 1 is at most \(1/4\), and a covariance cannot exceed in magnitude the larger of the two variances. Hence

\[
\operatorname{Var}(F_n)\le\frac1{N^2}\,N\cdot5\cdot\frac14=\frac{5}{4N}.
\]

The typical deviation therefore falls at least as fast as \(N^{-1/2}\), and in a large sample \(P_n\) can be read as the actual fraction.

### (e) Where the populations are largest

For \(0<x<1\), take the logarithm of \(P_n\) and differentiate:

\[
\frac{1}{P_n}\frac{dP_n}{dx}=\frac nx-\frac{4-n}{1-x}
=\frac{n(1-x)-(4-n)x}{x(1-x)}=\frac{n-4x}{x(1-x)} .
\]

The population rises while \(4x<n\) and falls when \(4x>n\). Its maximum is at \(x=n/4\), where the mean oxidation state equals \(n\). For \(n=0\) and \(n=4\) this places the maximum at the ends of the range. The Si\(^{2+}\) population is largest at \(x=1/2\).

The total suboxide population is what the end members leave over:

\[
S(x)=1-P_0-P_4=1-(1-x)^4-x^4 .
\]

Set \(x=\tfrac12+d\), so that \(1-x=\tfrac12-d\). The fourth powers are

\[
\left(\tfrac12\pm d\right)^4=\tfrac1{16}\pm\tfrac12d+\tfrac32d^2\pm2d^3+d^4 .
\]

In their sum the odd terms cancel and the even terms double:

\[
S=1-\left(\tfrac18+3d^2+2d^4\right)=\tfrac78-3d^2-2d^4 .
\]

Both corrections are negative for \(d\neq0\), so the maximum is at \(x=1/2\), with the value \(7/8=0.875\) found in (b). Even at its most favourable composition, the random model leaves one silicon atom in eight in an end-member state.

### (f) A fixed number of oxygen atoms

Let the sample have \(M\) links, of which \(K\) are bridged, with all choices of the \(K\) links equally likely. For a given atom to have \(n\) oxygen neighbours, \(n\) bridges must lie on its four links and \(K-n\) on the other \(M-4\). The number of such choices, divided by the number of all choices, is

\[
P_n^{\text{fixed}}=\frac{\binom4n\binom{M-4}{K-n}}{\binom MK}.
\]

For the cell with 16 links and 8 oxygen atoms, \(\binom{16}{8}=12870\), and

\[
\begin{aligned}
P_0^{\text{fixed}}=P_4^{\text{fixed}}&=\frac{495}{12870}=0.0385,\\
P_1^{\text{fixed}}=P_3^{\text{fixed}}&=\frac{4\cdot792}{12870}=0.2462,\\
P_2^{\text{fixed}}&=\frac{6\cdot924}{12870}=0.4308 .
\end{aligned}
\]

The composition is again SiO, but the distribution is narrower than in (b). The reason is that the links now compete for a limited supply of oxygen. If one link is known to be bridged, 7 oxygen atoms remain for 15 links, and the chance for another link falls from \(1/2\) to \(7/15\). Likewise, a direct link raises the chance that another is bridged. Both effects work against the extreme states.

To find the large-sample limit, write out the factorials in the ratio of binomial coefficients:

\[
\frac{\binom{M-4}{K-n}}{\binom MK}
=\frac{(M-4)!}{M!}\,\frac{K!}{(K-n)!}\,\frac{(M-K)!}{(M-K-4+n)!}.
\]

The first factor is the inverse of a product of four factors close to \(M\). The second is a product of \(n\) factors close to \(K\), and the third a product of \(4-n\) factors close to \(M-K\). With \(K=xM\) and \(M\to\infty\) at fixed \(0<x<1\), the ratio tends to

\[
\frac{(xM)^n\,(M-xM)^{4-n}}{M^4}=x^n(1-x)^{4-n},
\]

and the binomial law returns. One random placement of 65536 oxygen atoms in a periodic diamond network of 65536 silicon atoms gave the populations 0.0633, 0.2493, 0.3740, 0.2510 and 0.0625 for Si\(^0\) to Si\(^{4+}\). The largest difference from the values in (b) is 0.001, as an absolute fraction; for other random placements of this size it is typically about 0.002.

### (g) Averages over depth

Suppose that \(x\) varies so slowly that the four links of any one atom have practically the same \(x\). The binomial law then holds at each depth, and the populations of the whole region are averages of \(P_n(x)\) over the silicon atoms. This requires a transition many atomic layers wide. If \(x\) rises linearly from 0 to 1 over a short distance in a network with the layer spacings of crystalline silicon, the links of one atom have different \(x\), and the amounts of the suboxide states exceed the slowly varying estimate by up to about 50 % for a width of 0.3 nm, 20 % for 0.5 nm and 5 % for 1 nm. A transition only a few atomic layers wide therefore lies outside this approximation.

**Abrupt division.** Half of the atoms have \(x=0\) and half have \(x=1\). The atoms at the dividing plane are neglected, which is justified when both parts are thick. They form one atomic layer, and all of them are suboxide: in a diamond network they are Si\(^{2+}\) at a (100) plane and Si\(^{1+}\) or Si\(^{3+}\) at a (111) plane. Then

\[
\overline{P_0}=\overline{P_4}=\tfrac12,\qquad \overline{P_1}=\overline{P_2}=\overline{P_3}=0 .
\]

**Uniform distribution of \(x\).** The average is \(\overline{P_n}=\binom4n J_n\), with

\[
J_n=\int_0^1x^n(1-x)^{4-n}\,dx .
\]

For \(n\ge1\), integrate by parts, using \(-(1-x)^{5-n}/(5-n)\) as the antiderivative of \((1-x)^{4-n}\):

\[
J_n=\left[-\frac{x^n(1-x)^{5-n}}{5-n}\right]_0^1+\frac{n}{5-n}\int_0^1x^{n-1}(1-x)^{5-n}dx=\frac{n}{5-n}\,J_{n-1}.
\]

The boundary term vanishes at both ends, because both exponents are at least 1. The binomial coefficients obey the inverse relation, \(\binom4n=\frac{5-n}{n}\binom4{n-1}\). The two factors cancel in the product:

\[
\overline{P_n}=\binom4nJ_n=\binom4{n-1}J_{n-1}=\overline{P_{n-1}} .
\]

All five averages are therefore equal, and since they add up to one,

\[
\overline{P_n}=\tfrac15=0.2\qquad\text{for every }n .
\]

Both profiles have the mean oxidation state 2 and the average composition SiO, as in (b), yet their suboxide totals are 0 and 0.6 instead of 0.875. One may not insert the average \(x\) into \(P_n\): the populations are not linear in \(x\), and the average of a nonlinear function is in general not the function of the average.

The variance shows how the profile enters. At a given depth \(\langle n\rangle=4x\) and \(\langle n^2\rangle=4x(1-x)+16x^2=4x+12x^2\). Averaging over depth and subtracting the square of the overall mean \(4\bar x\) gives

\[
\operatorname{Var}(n)=4\bar x+12\,\overline{x^2}-16\bar x^2
=4\bar x(1-\bar x)+12\left(\overline{x^2}-\bar x^2\right).
\]

The first term is the variance of a homogeneous network with the same composition; the second comes from the spread of \(x\). For the uniform profile the spread is \(\tfrac13-\tfrac14=\tfrac1{12}\), so the variance is \(1+1=2\). For the abrupt division it is \(\tfrac12-\tfrac14=\tfrac14\), so the variance is \(1+3=4\). Within this model, a variance that exceeds \(4\bar x(1-\bar x)\) by clearly more than the random scatter between samples indicates that \(x\) is not the same everywhere. The conclusion depends on the independence of the links: an energy cost for suboxide atoms, treated below, also raises the variance without any depth profile.

### When random bonding can be expected

The model assumes independence; an energy argument shows a case in which random bonding arises in thermal equilibrium. Suppose that a silicon atom in state \(n\) contributes an energy \(\alpha+\beta n\), and that there are no other interactions. With \(K\) oxygen atoms, each bonded to two silicon atoms, \(\sum_a n_a=2K\), and the total energy is

\[
E=\sum_a(\alpha+\beta n_a)=\alpha N+2\beta K .
\]

It depends on the number of oxygen atoms but not on their places. All placements are then equally likely, which is the situation of part (f), and a large sample follows the binomial law.

Now let every suboxide atom cost an additional energy \(\Delta\). At fixed \(K\), a placement with \(N_s\) suboxide atoms has a probability proportional to \(e^{-\Delta N_s/k_BT}\), where \(k_B\) is the Boltzmann constant and \(T\) the temperature. Differentiating the mean \(\langle N_s\rangle=\sum N_se^{-\Delta N_s/k_BT}\big/\sum e^{-\Delta N_s/k_BT}\), with both sums over all placements, gives

\[
\frac{d\langle N_s\rangle}{d\Delta}=-\frac{\langle N_s^2\rangle-\langle N_s\rangle^2}{k_BT}\le0 .
\]

A positive \(\Delta\) thus lowers the total suboxide population and raises the sum of the Si\(^0\) and Si\(^{4+}\) populations. A single suboxide state need not decrease: in a diamond network at \(x=0.2\), \(\Delta=k_BT\) lowers Si\(^{1+}\) but raises Si\(^{2+}\) from about 0.15 to about 0.17. The populations in (b) are the reference for a large homogeneous network of composition SiO without such a preference; at another composition the reference is \(P_n(x)\) with \(x\) equal to half the O/Si ratio. A measured departure from the reference may come from bonding energies, from a depth profile as in (g), or from an arrangement that has not reached equilibrium; the five populations alone need not tell these causes apart.

## Numbers as computed

```
Bond-to-oxygen probability x = 0.5 (dimensionless)
Si0: 1/16 = 0.0625 (fraction) = 6.25 %
Si1+: 4/16 = 0.2500 (fraction) = 25.00 %
Si2+: 6/16 = 0.3750 (fraction) = 37.50 %
Si3+: 4/16 = 0.2500 (fraction) = 25.00 %
Si4+: 1/16 = 0.0625 (fraction) = 6.25 %
Sum of the five populations: 1.0000 (fraction)
O/Si ratio: 1.0000 (atoms per atom)
Mean oxidation state: 2.0000 (dimensionless)
Variance of oxidation state: 1.0000 (dimensionless)
Neighbour correlation: 0.2500 (dimensionless)
Total suboxide population: 0.8750 (fraction)
Si1+ share within suboxides: 0.2857 (fraction)
Si2+ share within suboxides: 0.4286 (fraction)
Si3+ share within suboxides: 0.2857 (fraction)
x at maximum suboxide total: 0.500 (dimensionless)
x at maximum Si2+ population: 0.500 (dimensionless)
Check at x = 0.3, Si0 to Si4+ (fractions): 0.2401 0.4116 0.2646 0.0756 0.0081
Small cell: 8 Si, 16 links, 65536 patterns (counts)
Small cell, 8 O fixed, Si0 to Si4+ (fractions): 0.0385 0.2462 0.4308 0.2462 0.0385
Large network: 65536 Si, 65536 O (counts)
Large network, Si0 to Si4+ (fractions): 0.0633 0.2493 0.3740 0.2510 0.0625
Uniform depth average, Si0 to Si4+ (fractions): 0.2000 0.2000 0.2000 0.2000 0.2000
Uniform depth average, mean state: 2.0000 (dimensionless)
Uniform depth average, variance: 2.0000 (dimensionless)
Abrupt division, Si0 to Si4+ (fractions): 0.5000 0.0000 0.0000 0.0000 0.5000
Abrupt division, mean state: 2.0000 (dimensionless)
```
